\section*{Return probability and inverse participation ratio in the Anderson model}

\subsection*{Premises and conventions}

The Hamiltonian acts on $N$ lattice sites with one orthonormal orbital $|j\rangle$ per site,
\begin{equation}
H=\sum_j \varepsilon_j |j\rangle\langle j| - t\sum_{\langle ij\rangle}\bigl(|i\rangle\langle j|+|j\rangle\langle i|\bigr), \qquad t>0 ,
\label{eq:H}
\end{equation}
where $\langle ij\rangle$ runs once over each pair of nearest neighbours. The site energies $\varepsilon_j$ are independent and uniformly distributed in $[-W/2,W/2]$ with $W>0$. The lattice constant is $a$, time is written $\tau$, and $N$ is finite until a limit is stated. The eigenstates are normalised, with $H|\psi_n\rangle=E_n|\psi_n\rangle$ and $\psi_n(j)=\langle j|\psi_n\rangle$.

Three quantities are defined. The long-time return probability of site $0$ is
\begin{equation}
R_0=\lim_{T\to\infty}\frac1T\int_0^T \bigl|\langle 0|e^{-iH\tau/\hbar}|0\rangle\bigr|^2\,d\tau .
\label{eq:Rdef}
\end{equation}
The inverse participation ratio (IPR) of eigenstate $n$ is $P_n=\sum_j|\psi_n(j)|^4$. The Green function is $G_{00}(z)=\langle 0|(z-H)^{-1}|0\rangle$.

\textbf{The spectrum is non-degenerate with probability one.} The discriminant of the characteristic polynomial of $H$ is a polynomial in the $\varepsilon_j$, and it vanishes exactly when two eigenvalues coincide. It is not identically zero: for $\varepsilon_j=\lambda j$ with $j=1,\dots,N$, the matrix $H/\lambda$ tends to a diagonal matrix with distinct entries as $\lambda\to\infty$. The zeros of a nonzero polynomial fill no volume, and the $\varepsilon_j$ have a continuous distribution. All $E_n$ are therefore taken as distinct below.

\subsection*{(a) Time average}

Inserting the complete set of eigenstates gives
\begin{equation}
\langle 0|e^{-iH\tau/\hbar}|0\rangle=\sum_n p_n e^{-iE_n\tau/\hbar},\qquad p_n=|\psi_n(0)|^2,\qquad \sum_n p_n=1 .
\label{eq:amp}
\end{equation}
The squared modulus is a double sum,
\begin{equation}
\bigl|\langle 0|e^{-iH\tau/\hbar}|0\rangle\bigr|^2=\sum_n p_n^2+\sum_{n\neq m}p_np_m e^{-i(E_n-E_m)\tau/\hbar}.
\label{eq:double}
\end{equation}
For $n\ne m$ the average of the phase factor obeys
\begin{equation}
\left|\frac1T\int_0^T e^{-i(E_n-E_m)\tau/\hbar}d\tau\right|\le\frac{2\hbar}{T|E_n-E_m|}\longrightarrow 0 \qquad (T\to\infty).
\end{equation}
The double sum has finitely many terms, so the limit may be taken term by term:
\begin{equation}
R_0=\sum_n|\psi_n(0)|^4 .
\label{eq:R}
\end{equation}

\subsection*{(b) Relation to the IPR of the eigenstates}

Equation \eqref{eq:R} sums over states at one site, whereas $P_n$ sums over sites for one state. Averaging the starting site over the lattice and exchanging the two finite sums connects them:
\begin{equation}
\overline R=\frac1N\sum_j R_j=\frac1N\sum_j\sum_n|\psi_n(j)|^4=\frac1N\sum_nP_n .
\label{eq:site}
\end{equation}
The site-averaged return probability equals the IPR averaged over all eigenstates. For a single site, $R_0$ is the IPR of the initial state $|0\rangle$ expanded in the energy eigenbasis.

\subsection*{(c) Green function form}

Let $\eta>0$ be an energy and define
\begin{equation}
R_0(\eta)=\frac{\eta}{\pi}\int_{-\infty}^{\infty}|G_{00}(E+i\eta)|^2dE,\qquad G_{00}(E+i\eta)=\sum_n\frac{p_n}{E+i\eta-E_n}.
\end{equation}
Each product of two terms decays as $1/E^2$, so the contour can be closed in the upper half-plane, where the only pole is at $E=E_m+i\eta$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{dE}{(E+i\eta-E_n)(E-i\eta-E_m)}=\frac{2\pi i}{E_m-E_n+2i\eta}.
\label{eq:res}
\end{equation}
Multiplication by $\eta/\pi$ gives
\begin{equation}
\frac{2i\eta}{E_m-E_n+2i\eta}=\frac{4\eta^2+2i\eta(E_m-E_n)}{(E_m-E_n)^2+4\eta^2}.
\end{equation}
The imaginary part is odd under $n\leftrightarrow m$ and cancels against the symmetric weight $p_np_m$. Hence
\begin{equation}
R_0(\eta)=\sum_np_n^2+\sum_{n\ne m}p_np_m\frac{4\eta^2}{(E_n-E_m)^2+4\eta^2}.
\label{eq:finite}
\end{equation}
Let $\delta$ be the smallest level spacing. Since $\sum_{n\neq m}p_np_m\le1$,
\begin{equation}
0\le R_0(\eta)-R_0\le\frac{4\eta^2}{\delta^2}.
\label{eq:err}
\end{equation}
At fixed $N$ the right-hand side vanishes as $\eta\to0$, which proves
\begin{equation}
R_0=\lim_{\eta\to0^+}\frac{\eta}{\pi}\int_{-\infty}^{\infty}|G_{00}(E+i\eta)|^2dE .
\label{eq:G}
\end{equation}
The limit $\eta\to0$ is taken before any limit $N\to\infty$.

\subsection*{(d) Extended states}

The eigenstates are called extended if their mean IPR, averaged over the disorder, tends to zero as $N\to\infty$. Suppose that $|\psi_n(j)|^2\le C/N$ for all $n$ and $j$, with $C$ independent of $N$ and of the site energies. Then $\sum_np_n^2\le (C/N)\sum_np_n=C/N$. The Cauchy--Schwarz inequality gives $1=(\sum_np_n)^2\le N\sum_np_n^2$. Together,
\begin{equation}
\frac1N\le R_0\le\frac CN ,
\label{eq:ext}
\end{equation}
so the return probability vanishes as $1/N$, and by equation \eqref{eq:site} the states are extended. If instead the mean IPR stays above a positive constant as $N\to\infty$, equation \eqref{eq:site} keeps $\overline R$ above the same constant.

\subsection*{(e) Exponentially localised states}

Let the amplitude have the envelope $|\psi(\mathbf r)|=A\,e^{-r/\xi}$, centred on a site. Here $\xi$ is the decay length of the amplitude, so the density decays as $e^{-2r/\xi}$. With $S_q=\sum_je^{-qr_j/\xi}$, normalisation requires $A^2S_2=1$, and therefore
\begin{equation}
P=A^4S_4=\frac{S_4}{S_2^2}.
\label{eq:P}
\end{equation}

\textbf{Infinite chain.} Here $r_j=|j|a$, and the geometric series gives
\begin{equation}
S_q=1+2\sum_{j=1}^{\infty}e^{-qja/\xi}=\frac{1+e^{-qa/\xi}}{1-e^{-qa/\xi}}=\coth\frac{qa}{2\xi}.
\end{equation}
Setting $q=4$ and $q=2$ in equation \eqref{eq:P},
\begin{equation}
P_{\rm chain}=\coth\frac{2a}{\xi}\,\tanh^2\frac a\xi .
\label{eq:chain}
\end{equation}

\textbf{Simple cubic lattice in the continuum limit.} Assign to each site the cube of volume $a^3$ centred on it. Within a cube the distance $r$ differs from $r_j$ by at most $\sqrt3\,a/2$. The sum $a^3S_q$ therefore lies between $e^{-\sqrt3qa/(2\xi)}$ and $e^{+\sqrt3qa/(2\xi)}$ times the integral
\begin{equation}
\int e^{-qr/\xi}d^3r=4\pi\int_0^\infty r^2e^{-qr/\xi}dr=\frac{8\pi\xi^3}{q^3}.
\end{equation}
Both factors tend to one as $a/\xi\to0$. In this limit $a^3S_2\to\pi\xi^3$ and $a^3S_4\to\pi\xi^3/8$, in the sense that the ratio of the two sides tends to one. Thus
\begin{equation}
P_{\rm 3D}\to\frac{a^3}{8\pi\xi^3}\qquad(\xi\gg a),
\label{eq:3D}
\end{equation}
which reads $1/(8\pi\xi^3)$ when lengths are measured in units of $a$.

\subsection*{(f) Numerical illustration}

Take a simple cubic lattice of $20^3$ sites, that is $N=8000$, with periodic boundaries, at $W=5t$ and at $W=25t$. The character of the eigenstates is put in as an assumption at each disorder strength, so the return probabilities below belong to these model states.

\textbf{Energy resolution.} Each site has six neighbours. From $2|\phi_i||\phi_j|\le|\phi_i|^2+|\phi_j|^2$, the hopping term has an expectation value between $-6t$ and $6t$ in any normalised state $\phi$. All levels then lie in an interval of width $W+12t$, which contains $N-1$ spacings, so
\begin{equation}
\delta\le\frac{W+12t}{N-1}.
\label{eq:gap}
\end{equation}
The bound \eqref{eq:err} is below one if and only if $\eta<\delta/2$. This requires $\eta$ to be below $0.106\%$ of $t$ at $W=5t$ and below $0.231\%$ of $t$ at $W=25t$.

\textbf{$W=5t$, assumed extended.} Each real eigenvector is assumed to be a uniformly distributed unit vector in $N$ dimensions. Such a vector is $x/|x|$, where the components of $x$ are independent Gaussian variables of zero mean and unit variance, and the direction is independent of the length. With $\langle x_j^4\rangle=3$ and $\langle|x|^4\rangle=3N+N(N-1)=N(N+2)$,
\begin{equation}
\langle|\psi_n(0)|^4\rangle=\frac{\langle x_0^4\rangle}{\langle|x|^4\rangle}=\frac{3}{N(N+2)},\qquad \langle R_0\rangle=\sum_n\langle|\psi_n(0)|^4\rangle=\frac3{N+2}.
\label{eq:haar}
\end{equation}
The mean return probability is $0.0375\%$, and its reciprocal is $2667$ sites.

\textbf{$W=25t$, assumed localised.} The mean IPR of the eigenstates is assumed to equal that of the envelope $e^{-r/\xi}$ with an assumed ratio $\xi/a=1$. The sums in equation \eqref{eq:P} run over all $8000$ sites, with each Cartesian component of the displacement from the centre taking the values $-9a,-8a,\dots,10a$. They give
\begin{equation}
S_2=3.63,\qquad S_4=1.17,\qquad \overline R=\frac{S_4}{S_2^2}=0.0887.
\label{eq:num}
\end{equation}
The site-averaged return probability is $8.87\%$, and its reciprocal is $11.3$ sites. The continuum expression \eqref{eq:3D} would give $3.98\%$, less than half the lattice value; its premise $\xi\gg a$ is not met here, so the lattice sum is the one to use.

\textbf{Result.} The return probability of the localised model states exceeds that of the extended ones by a factor of $237$. Under the stated assumptions, enlarging the lattice lowers the extended value as $3/(N+2)$, while the localised value tends to the nonzero ratio $S_4/S_2^2$ of the convergent infinite-lattice sums.